# Why oxide growth hides diffusivity and a permeation lag reveals it

Suppose the thickness of a thermal oxide has been measured at several times, and the linear-parabolic law fits every point. One now wants the oxidant diffusivity, perhaps to predict how long a change of gas takes to reach the silicon. If the assumed solubility is ten times too large, the inferred diffusivity is ten times too small, and so is the inferred reaction velocity. The fitted growth curve is still perfect. The predicted response time is wrong by a factor of ten, and nothing in the fit gives warning.

Better thickness data of the same kind do not cure this. The solvable model below shows what growth conceals, how small the exception is, and why a transient supplies the missing number.

## What growth measures

Let $x(t)$ be the oxide thickness and $\xi$ the position measured inward from its outer surface, in coordinates fixed to the oxide. One neutral oxidant dissolves at the outer surface with concentration $C^*$, diffuses with constant diffusivity $D$, and reacts at the silicon interface with velocity $k$. Unit volume of oxide contains $N$ reacted oxidant molecules. For now, exchange with the gas is fast, there are no traps, and solubility is proportional to pressure.

In the quasi-steady approximation the dissolved profile is a straight line at each instant. If $C_i$ is the interface concentration, the diffusive flux, the reaction flux and the rate of incorporation are equal:

$$
\frac{D(C^*-C_i)}{x}=kC_i=N\frac{dx}{dt}.
$$

The first equality gives $C_i=C^*/(1+kx/D)$. Putting this into the second gives

$$
N\left(\frac1k+\frac xD\right)\frac{dx}{dt}=C^*.
$$

Multiplication by $2D/N$ turns this into

$$
(2x+A)\frac{dx}{dt}=B,\qquad A=\frac{2D}{k},\quad B=\frac{2DC^*}{N}.
$$

Integration from an initial thickness $x_0$ gives

$$
x^2+Ax-x_0^2-Ax_0=Bt.
$$

With $N$ known from the oxide density, a complete curve therefore supplies $D/k$ and $DC^*$: two numbers for three unknowns. The replacement

$$
D\to\lambda D,\qquad k\to\lambda k,\qquad C^*\to C^*/\lambda
$$

changes neither. Physically, molecules that move and react $\lambda$ times faster, but are $\lambda$ times fewer, carry the same flux.

Changing the pressure $p$ does not help. Write $C^*=Hp$. Then $B$ is proportional to $p$ and $A$ is independent of it, but $H\to H/\lambda$ preserves both statements. Changing the temperature does not help either, because $\lambda$ may differ at each temperature. For example, $\lambda=e^{-\delta/k_BT}$, with $k_B$ Boltzmann's constant, adds $\delta$ to the activation energies of $D$ and $k$ and subtracts it from the energy governing solubility, while $A(T)$ and $B(T)$ stay the same. A steady permeation flux through a thickness $L$ into vacuum is $DC^*/L$, which again contains the product.

## How nearly perfect is the concealment?

The straight-line profile neglects the time needed to fill the oxide with dissolved oxidant. To see whether that neglect hides useful information, keep the diffusion equation

$$
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial\xi^2},
$$

and let the oxide be empty of oxidant at $t=0$. At the moving interface, the arriving oxidant does two things: it reacts, and it supplies the dissolved concentration $C_i$ in the newly made layer. Hence

$$
-D\left.\frac{\partial C}{\partial\xi}\right|_{x}=(N+C_i)\frac{dx}{dt},\qquad kC_i=N\frac{dx}{dt}.
$$

Define the weighted content $M=\int_0^x\xi C\,d\xi$. The weight $\xi$ is useful because it vanishes at the outer surface, where the flux is unknown, and has zero second derivative. Differentiating $M$, including its moving upper limit, and integrating by parts gives

$$
\begin{aligned}
\frac{dM}{dt}&=xC_i\frac{dx}{dt}+D\int_0^x\xi\frac{\partial^2C}{\partial\xi^2}d\xi\\
&=xC_i\frac{dx}{dt}+Dx\left.\frac{\partial C}{\partial\xi}\right|_x-D(C_i-C^*).
\end{aligned}
$$

Insert the interface balance in the second term. The two contributions $xC_i\,dx/dt$ cancel. Replacing the remaining $C_i$ by $(N/k)\,dx/dt$ then gives

$$
N\left(x+\frac Dk\right)\frac{dx}{dt}=DC^*-\frac{dM}{dt}.
$$

Multiply by $2/N$ and integrate, using $M(0)=0$:

$$
x^2+Ax-x_0^2-Ax_0=Bt-\frac{2M}{N}.
$$

Within the stated diffusion model this is an identity, with no assumption about the profile. The concentration cannot exceed $C^*$, since there is no source inside and the interface removes oxidant. Therefore $0\le M\le C^*x^2/2$, and

$$
0\le\frac{2M}{N}\le\frac{C^*}{N}x^2.
$$

This is the correction to the claim that growth cannot separate the parameters. The rescaling is an exact symmetry of the quasi-steady law. In the full model it is broken, but only by a term no larger than $C^*/N$ times $x^2$.

## The missing time is a permeation lag

Now hold the thickness at $L$ and expose an initially empty layer to oxidant at $t=0$. Let $J_L$ be the flux leaving at $\xi=L$ and $Q$ the amount per unit area that has left. If the exit is a reacting interface, $J_L=kC(L)$. Put $a=D/k=A/2$. The same integration, now without a moving limit, gives

$$
\frac{dM}{dt}=-LJ_L-DC(L)+DC^*
=-(L+a)J_L+DC^*,
$$

where $DC(L)=aJ_L$. Integrating in time,

$$
(L+a)Q(t)=DC^*t-M(t).
$$

At late times $M$ stops changing, so $Q$ becomes a straight line, $Q=J(t-t_L)$. Its slope is $J=DC^*/(L+a)$, and its intercept on the time axis is $t_L=M_{\rm steady}/(DC^*)$. The steady profile is $C=C^*[1-\xi/(L+a)]$, so

$$
\begin{aligned}
M_{\rm steady}&=C^*\left[\frac{L^2}{2}-\frac{L^3}{3(L+a)}\right]
=C^*\frac{L^2(L+3a)}{6(L+a)},\\
t_L&=\frac{L^2}{6D}\,\frac{L+3a}{L+a}.
\end{aligned}
$$

The solubility has cancelled, because both the stored amount and the flux are proportional to it. The rescaling leaves $a$ unchanged and sends $t_L$ to $t_L/\lambda$. This is the information that growth lacked.

A vacuum exit removes oxidant at once and corresponds to $a=0$, hence $t_L=L^2/(6D)$. For a slow reaction, $a\gg L$, the lag approaches $L^2/(2D)$. It is three times longer because the layer must then fill almost uniformly to $C^*$, instead of to a profile that falls to zero at the exit. This doubles the stored amount, and since the extra oxidant lies mostly near the exit, where the weight $\xi$ is largest, $M$ rises from $C^*L^2/6$ to $C^*L^2/2$.

For an oxide on silicon, holding $L$ fixed is itself an approximation. The thickness grown in one lag at the steady rate, divided by $L$, is

$$
\frac{Jt_L}{NL}=\frac{C^*}{N}\frac{L(L+3a)}{6(L+a)^2}<\frac{C^*}{2N},
$$

because $L+3a<3(L+a)$ and $L<L+a$. The approximation is good when $C^*\ll N$.

The same lag was present in growth all along. When $C^*/N$ is small, and after the initial filling, the growing oxide has nearly the steady profile for its current thickness. Then $2M/N=B\,M/(DC^*)\simeq B\,t_L(x)$, and the identity becomes

$$
x^2+Ax-x_0^2-Ax_0\simeq B[t-t_L(x)].
$$

Growth does know the diffusion time, but compares it with the far longer time needed to build oxide. Permeation puts the diffusion time on the axis by itself.

A moving-boundary calculation tested this relation with $D=1$, $k=2$, $N=1$, $C^*=0.01$, $x_0=0.2$ and $t=300$ in dimensionless units, and again with $D$ and $k$ ten times larger and $C^*$ ten times smaller. Both delays agreed with $t_L(x)$ within 2%, and their ratio was 10 within 3%.

One limit is especially unhelpful to the experimenter. For infinite $k$ and no initial oxide, $x^2\simeq B[t-x^2/(6D)]$. Since $B/(6D)=C^*/(3N)$, this rearranges to

$$
x^2\simeq\frac{Bt}{1+C^*/(3N)}\simeq B\left(1-\frac{C^*}{3N}\right)t.
$$

Both forms are correct only to first order in $C^*/N$. The parabolic shape itself holds at any $C^*/N$: with infinite $k$ and no initial oxide the problem has no length scale, so $x^2$ is $Dt$ times a function of $C^*/N$. Storage changes the fitted parabolic constant and leaves no distortion of the curve from which $D$ could be read.

## An example in the dry-oxygen regime

Take $T=1273$ K, $D=7.0\times10^{-9}$ cm²/s, $C^*=5.0\times10^{16}$ cm⁻³ and $k=9.0\times10^{-4}$ cm/s. These are rough values for dry oxidation of (111) silicon near atmospheric pressure; the linear constant $B/A$, and with it $k$, depends on orientation and is roughly 40% smaller on (100). An oxide density of 2.2 g/cm³ and one O₂ per SiO₂ give $N=2.205\times10^{22}$ cm⁻³ (kept unrounded in the arithmetic). Then

$$
A=\frac{2(7.0\times10^{-9})}{9.0\times10^{-4}}\ \text{cm}=155.6\ \text{nm},
$$

$$
B=\frac{2(7.0\times10^{-9})(5.0\times10^{16})}{2.205\times10^{22}}\ \frac{\text{cm}^2}{\text{s}}
=11428\ \text{nm}^2/\text{h}.
$$

Starting from 30 nm, the quasi-steady thickness is 74.0 nm after 1 h, 243.2 nm after 8 h and 536.5 nm after 32 h. Six such synthetic readings between 1 and 32 h, rounded to 0.1 nm, return $A=155.6$ nm and $B=11430$ nm²/h.

The lost direction can be seen without using the formulas for $A$ and $B$. Compute how the logarithm of each thickness responds to $\ln D$, $\ln C^*$ and $\ln k$, with $N$ and the starting thickness fixed. The resulting matrix has singular values 1.703, 0.251 and $9.3\times10^{-9}$. The last is zero to numerical accuracy: in the quasi-steady law one combination has no effect on growth. With storage kept it is not exactly zero, but only of order $10^{-8}$. Adding one row, the response of the logarithmic lag of a 500 nm oxide on silicon, raises the smallest singular value to 0.202.

Now compare three members of the family, with $A$, $B$ and the starting thickness held fixed. The permeation layer is a 100 µm silica membrane with a vacuum exit.

| $\lambda$ | $D$ (cm²/s) | Thickness at 8 h (nm) | Membrane lag (s) |
|---|---|---|---|
| 0.1 | $7.0\times10^{-10}$ | 243.2 | 23810 |
| 1 | $7.0\times10^{-9}$ | 243.2 | 2381 |
| 10 | $7.0\times10^{-8}$ | 243.2 | 238 |

The steady membrane flux is $3.5\times10^{10}$ cm⁻² s⁻¹ in all three cases. The lag alone distinguishes them here. For the middle member, with $L=10^{-2}$ cm, inversion gives

$$
D=\frac{L^2}{6t_L}=\frac{10^{-4}}{6(2381)}\ \frac{\text{cm}^2}{\text{s}}
=7.0\times10^{-9}\ \text{cm}^2/\text{s}.
$$

The growth constants then give $C^*=BN/(2D)=5.0\times10^{16}$ cm⁻³ and $k=2D/A=9.0\times10^{-4}$ cm/s. This close recovery shows that the inversion works on nearly noiseless synthetic data. It is not an estimate of experimental accuracy.

Could extremely good growth data replace the membrane? Here $C^*/N=2.27\times10^{-6}$. After 8 h of growth the storage delay is 0.0209 s. Linearizing the growth law at fixed time gives a thickness deficit of $Bt_L/(2x+A)$, which is $1.0\times10^{-4}$ nm. With $A$ and $B$ fixed, $C^*$ would have to be about 970 times larger for the deficit to reach 0.1 nm. Even that would not guarantee a measurement of $D$, since nearly all of the deficit is absorbed by slightly different fitted constants: in the full model at that solubility, a least-squares refit in $x$ lowers $A$ by about 0.017 nm and $B$ by about 8.5 nm²/h and leaves residuals of about 0.0012 nm or less at the six times; refitting by linear regression or in $\ln x$ also leaves residuals below 0.002 nm.

## What the lag does and does not determine

The lag needs only the shape of the permeation signal. An unknown constant detector gain multiplies $Q$ and leaves its time intercept unchanged. A finite response time of detector or pump does not: it adds to the intercept and must be known and subtracted. An unsubtracted background of 5% of the steady flux shortens the intercept by 4.8%. The layer must start empty, or in a steady state whose flux is subtracted as a baseline. The gas must be switched quickly compared with $t_L$, or its mean switching delay must be known and subtracted from the intercept. The record must reach its straight part: for a vacuum exit and no traps, a line fitted between $t_L$ and $2t_L$ gives $D$ 34% too large, between $2t_L$ and $4t_L$ 5.5% too large, and between $3t_L$ and $6t_L$ 1% too large. The switching condition favours a thick membrane, at the price of a longer experiment: the 500 nm oxide on silicon has a lag of 0.0755 s, or 0.0595 s with a vacuum exit, against 2381 s for the membrane. On silicon there is a harder limit: nothing leaves the sample, so $Q$ is $N$ times the added thickness, and one lag corresponds to only $2\times10^{-4}$ nm of new oxide. By the time about 1 nm has grown, the slowing of growth outweighs the lag: a line fitted between 200 and 400 s has intercept $-0.13$ s. The lag on silicon used in the singular-value test therefore shows what information is missing; thickness readings cannot supply it.

Finite exchange at the outer surface is one possible complication. Let the entering flux be $h[C^*-C(0)]$ and put $b=D/h$. The growth resistances add as $1/h+x/D+1/k$, so $A=2(a+b)$, where $a$ still means $D/k$. Growth gives the sum but not its division between the two surfaces. For permeation, use the weight $\xi+b$:

$$
\begin{aligned}
\frac{d}{dt}\int_0^L(\xi+b)C\,d\xi
={}&-(L+b)J_L-DC(L)\\
&-Db\left.\frac{\partial C}{\partial\xi}\right|_0+DC(0).
\end{aligned}
$$

The entry condition makes the third term $D[C^*-C(0)]$, so the right side is $DC^*-(L+a+b)J_L$. The steady profile is $C^*(L+a-\xi)/(L+a+b)$. Dividing its weighted integral by $DC^*$, as before, yields

$$
t_L=\frac{L^3/6+(a+b)L^2/2+abL}{D(L+a+b)}.
$$

For the membrane, first let the exit remove oxidant at once, so that $a=0$. The largest $b$ allowed by the growth data is $A/2$, if the entry surface exchanges gas as the growing oxide does. This lengthens the lag by 0.16%. If release into the vacuum is limited by the same velocity $h$, the exit flux is $hC(L)$, so $a=b$ for the membrane, and the lag is longer by about $4b/L=0.31\%$. The diffusivity is then safe, but $2D/A$ is no longer $k$: it is the series velocity $(1/k+1/h)^{-1}$.

Trapping is more serious. Suppose reversible, linear traps hold $K$ molecules per mobile molecule at steady state. The traps do not alter the steady flux, but the stored amount, and hence the lag, is multiplied by $1+K$. This holds even for slow traps, provided one waits for the final straight line. The formula $L^2/(6t_L)$ then returns $D/(1+K)$. For $K=0.5$ the apparent diffusivity is $4.67\times10^{-9}$ cm²/s. The inferred solubility becomes $(1+K)C^*$, the total dissolved and trapped concentration, and the inferred reaction velocity becomes $k/(1+K)$. These are the values of the family member with $\lambda=1/(1+K)$. A single lag therefore gives an effective diffusivity; calling it the mobility of free molecules requires evidence that trapping is negligible. Slow traps can also make the record look straight too early: for $K=0.5$ and a release rate $D/L^2$, the record between three and six final lags is straight within about 0.2% of its rise, yet returns $0.92D$ instead of $0.67D$. Irreversible loss acts the other way: a first-order sink of rate $D/L^2$ in the membrane makes $L^2/(6t_L)$ 6.5% too large and lowers the steady flux by 15%.

The model also has to be set beside real dry oxidation. There the linear rate constant $B/A$ is found to rise more slowly than the pressure, whereas the model makes it proportional, so $k$ is an effective velocity at the pressure of the experiment. The first few tens of nanometres grow faster than the linear-parabolic law predicts, which is why the example starts at 30 nm; the model itself would need 0.49 h to grow that layer. If the starting oxide is ignored and the same data are fitted from zero thickness, the law no longer matches the data and the result depends on the fitting method. Linear regression of $x^2$ on $t$ and $x$ gives $A=104.9$ nm and $B=10727$ nm²/h; least squares in $x$ gives $A=86$ nm, and least squares in $\ln x$ gives $A=60$ nm. The lag still gives the same $D$, but the inferred $k$ rises by a factor of 1.5, 1.8 or 2.6 respectively, and the inferred $C^*$, which follows $B$, is multiplied by 0.94, 0.90 or 0.83. Temperature also matters: with a rough activation energy of 1.2 eV, a 5 K error changes $D$ by 4.4%, and with roughly 2 eV for the linear constant it changes $B/A$ by about 7%. A 1% error in membrane thickness changes the inferred $D$ by 2%.

The largest uncertainty may be the membrane material, and the model cannot size it. Bulk silica need not have the diffusivity of a thermal oxide, whose water content, density and stress can differ. If the membrane's diffusivity is $f$ times that of the oxide, the inferred $D$ and $k$ are both wrong by the factor $f$, and the inferred $C^*$ by $1/f$. A calibrated steady flux offers a partial check, since equal materials at equal pressure and temperature must satisfy $JL=DC^*=BN/2$. Agreement does not prove that the materials are the same, because a higher diffusivity may be offset by a lower solubility. That is the original ambiguity again, now between two materials, and a lag measured on the thermal oxide itself would remove this part of the problem, if the arriving oxidant could be detected by something far more sensitive than thickness. It would still contain the trap factor $1+K$ and the product $ab$, which growth does not fix: the unknown division of $A/2$ between the two surfaces changes the lag by up to 2.5% at 500 nm and 27% at 100 nm.

The numerical output below gives the remaining thicknesses and parameter values.

## Calculated quantities

```
temperature: 1273 K
input D: 7.00e-09 cm2/s
input solubility Cs: 5.00e+16 cm^-3
input reaction velocity k: 9.00e-04 cm/s
oxide density: 2.2 g/cm3; molar mass: 60.08 g/mol
O2 built into oxide N: 2.205e+22 cm^-3
storage ratio Cs/N: 2.27e-06
A: 155.6 nm; B: 11428 nm2/h; B/A: 73.5 nm/h
starting oxide: 30 nm
thickness after 1 h: 74.0 nm
thickness after 2 h: 107.9 nm
thickness after 4 h: 161.7 nm
thickness after 8 h: 243.2 nm
thickness after 16 h: 363.2 nm
thickness after 32 h: 536.5 nm
fitted A: 155.6 nm; fitted B: 11430 nm2/h
singular values, growth only (no unit): 1.703, 0.251, 9.3e-09
singular values, growth and lag (no unit): 1.775, 0.689, 0.202
membrane thickness: 100 um
lam=0.1: D 7.0e-10 cm2/s, Cs 5.0e+17 cm^-3, k 9.0e-05 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 23811 s
  thickness deficit from storage at 8 h: 1.0e-03 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
lam=1: D 7.0e-09 cm2/s, Cs 5.0e+16 cm^-3, k 9.0e-04 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 2381 s
  thickness deficit from storage at 8 h: 1.0e-04 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
lam=10: D 7.0e-08 cm2/s, Cs 5.0e+15 cm^-3, k 9.0e-03 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 238 s
  thickness deficit from storage at 8 h: 1.0e-05 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
recovered D: 6.999e-09 cm2/s
recovered Cs: 5.001e+16 cm^-3
recovered k: 8.995e-04 cm/s
storage delay in growth at 8 h: 0.0209 s
Cs factor for a 0.1 nm deficit at 8 h: 967 (no unit)
lag of 500 nm oxide on silicon: 0.0756 s
same oxide with vacuum exit: 0.0595 s
largest outer-exchange change of membrane lag: 0.16 %
lag factor with K=0.5 trapped per mobile: 1.500 (no unit)
apparent D with K=0.5: 4.67e-09 cm2/s
rough activation energy of D: 1.2 eV
change of D for 5 K error: 4.4 %
change of inferred D for 1 % thickness error: 2.01 %
model time for first 30 nm: 0.49 h
A if fast initial oxide is ignored: 104.9 nm
B if fast initial oxide is ignored: 10727 nm2/h
```
